Why spirals outrun two-dimensional nucleation at low driving force

Consider a large, flat crystal facet that grows by islands nucleating at random and spreading until they merge. Two quantities describe the process: J, the number of nuclei per area and time, and v, the speed of a straight step. The rate at which layers are completed must be a product J^p v^q. Metres cancel if −2p + q = 0, and one inverse second remains if p + q = 1. Hence p = 1/3, q = 2/3, and with layer height h the growth rate is

R_2D = h b (J v²)^(1/3),

where b is a pure number.

Now let a single step end at a screw dislocation and wind around it. No nuclei are needed, so J drops out. What remains is v and a length ρ, the radius at which line tension stops a curved step. The rate must be

R_sp = h c v/ρ,

with c another pure number. These forms hold if no other length or time enters: the facet is large, steps move independently of one another, and the dislocation core is small compared with ρ. The competition is then decided by how J, v and ρ depend on the driving force.

**One step law for both mechanisms**

Let Δμ be the free energy gained when one atom joins the crystal, s the area per atom in a layer, and γ the step free energy per length, taken as isotropic. A round island of radius r has free energy

G(r) = 2πrγ − πr²Δμ/s.

It contains n = πr²/s atoms, so dn = 2πr dr/s, and adding one atom costs

dG/dn = (2πγ − 2πrΔμ/s)/(2πr/s) = sγ/r − Δμ.

This vanishes at the critical radius

ρ = sγ/Δμ.

Smaller islands tend to shrink and larger ones to grow. The barrier is

G(ρ) = 2πsγ²/Δμ − πsγ²/Δμ = πsγ²/Δμ.

Suppose that atoms join the step directly from the surrounding phase, at K/s atoms per length and time. K is thus the speed the step would have if no atom ever left. Detailed balance fixes the loss: it is the gain multiplied by exp[(sγκ − Δμ)/kT], where κ = 1/r is the curvature. The net speed is

v(κ) = K{1 − exp[(sγκ − Δμ)/kT]}.

For an exponent small compared with one,

v(κ) = K(Δμ − sγκ)/kT = v(1 − ρκ), with v = KΔμ/kT.

The same length ρ therefore governs the critical nucleus and the slowing of a spiral. Line tension opposes both mechanisms, yet its effect differs. If a piece of step of length dl advances by δ, it adds δ dl/s atoms and lengthens by κδ dl. The free energy changes by

−(Δμ/s)(1 − ρκ) δ dl.

For an island with r < ρ this is positive, so growth must go uphill through a rare fluctuation. A step whose curvature stays below 1/ρ goes downhill all the way.

**The price of a nucleus**

Let c_n be the number of islands of n atoms per area, and N_n = (1/s)exp(−G_n/kT) the population they would have with no net flux. The factor 1/s, one possible site per atom, is a convention of this estimate. An island gains atoms at the rate w_n = 2πrK/s. Detailed balance says that the loss rate l satisfies l_(n+1)N_(n+1) = w_nN_n, so the steady flux through each size is

J = w_nc_n − l_(n+1)c_(n+1) = w_nN_n(c_n/N_n − c_(n+1)/N_(n+1)).

Divide by w_nN_n and add over n. The right side telescopes from 1, for the smallest islands, to 0, for islands that have escaped far beyond the barrier. Thus

1/J = Σ 1/(w_nN_n).

Write m = r/ρ and let B = πsγ²/(ΔμkT) be the barrier over kT. The two terms of the free energy become 2Bm and Bm², so

G/kT = B(2m − m²) = B[1 − (m − 1)²].

With dn = 2πρ²m dm/s and w = 2πρmK/s, the factor m cancels, and the sum becomes an integral:

1/J = (sρ/K) e^B ∫ exp[−B(m − 1)²] dm = (sρ/K) e^B √(π/B).

For B ≫ 1 the limits may be moved to infinity, since the integrand is concentrated near m = 1. Inverting, and using √(B/π) = γ√s/√(ΔμkT) together with 1/ρ = Δμ/(sγ),

J = K s^(−3/2) (Δμ/kT)^(1/2) exp[−πsγ²/(ΔμkT)].

The inverse driving force in the exponent has a plain origin. A weaker drive needs a nucleus of larger radius, its edge costs more in proportion, and the chance of a fluctuation is exponential in that cost.

**From nuclei to layers**

A point is still bare at time t if no nucleus appeared early enough to reach it. A nucleus born at t′ has reached it if it lies within v(t − t′). The expected number of such nuclei is

∫₀ᵗ Jπv²(t − t′)² dt′ = πJv²t³/3,

and random independent nucleation gives a bare fraction exp(−πJv²t³/3). Its integral over time, the mean waiting time of a point, is Γ(4/3)[3/(πJv²)]^(1/3). If each layer had to wait for the one below to be complete everywhere, growth could be no faster than one layer per such time, which corresponds to b = 1.14.

On a real facet new islands form on top of unfinished layers. I simulated this by scattering nucleation events at random in space and time over a periodic square. Each event was assigned a level one higher than the highest earlier island that had covered its site. The slope of level against time gave b = 1.43. Islands started at zero radius and spread at full speed, which is reasonable while ρ is small compared with the distance between islands.

That distance is of order (v/J)^(1/3). If the facet is much smaller, each nucleus completes a layer before the next one appears, and for a facet of area A

R_2D = hJA.

This is the relevant limit at very low driving force. On the large facet a fall in J is partly offset because each island has longer to spread, so the exponent is B/3. On the small facet there is nothing left to offset it, and the full B appears.

**A step that cannot be used up**

Islands have closed edges. When they merge the edges annihilate, and a finished layer has no steps left. A step ending at a screw dislocation cannot vanish in this way, because the height mismatch at its end is fixed by the crystal. After one turn it has added a layer and is back where it began.

Describe the step by the polar angle φ = ωt − θ(r), and let ψ = r dθ/dr. Its unit normal has radial and azimuthal components (ψ, 1)/√(1 + ψ²). Rigid rotation moves each point azimuthally at speed ωr, so the normal speed is ωr/√(1 + ψ²). The curvature is the divergence of the normal:

κ = (1/r) d/dr[rψ/√(1 + ψ²)]
 = ψ′/(1 + ψ²)^(3/2) + ψ/[r√(1 + ψ²)].

Measure lengths in ρ and times in ρ/v. The step law then reads ωr/√(1 + ψ²) = 1 − κ, or

ψ′ = (1 + ψ²)^(3/2) − ωr(1 + ψ²) − ψ(1 + ψ²)/r.

At the centre the speed vanishes, so κ = 1. Since ψ = ar gives κ = 2a there, the solution starts as ψ = r/2. Far away curvature is negligible and ψ/r approaches ω. Since ψ/r = dθ/dr, the spacing between turns tends to 2π/ω.

These two ends do not fit together for an arbitrary ω. At large r a small departure δ from the wanted solution obeys δ′ ≈ ω²r²δ, so the leading term in the exponent of its growth is ω²r³/3. In the numerical integration, too small an ω makes ψ run away upwards, and too large an ω makes the curve turn back. Bisection between these outcomes gives ω = 0.331. An evenly spaced spiral matched to the core would have ω = 1/2; the true spiral is wound more tightly near its centre than far out. Restoring units,

ω = 0.331 v/ρ, λ = 2πρ/0.331 = 19.0 ρ,

R_sp = hω/(2π) = hv/λ = 0.331 hKΔμ²/(2πsγkT).

One power of Δμ comes from the speed of the steps, the other from their density.

The spiral need not be prepared. I also followed an initially straight step, pinned at one end, by solving ∂φ/∂t = √(1 + ψ²)(1 − κ)/r with finite differences. Between times 40 and 60 it turned at a mean rate of 0.331 at radii near 2 and near 15, in the same units. Nor does it climb a barrier: in the steady spiral 1 − κ = ωr/√(1 + ψ²), which is positive everywhere outside the centre. By the free-energy expression above, each piece of step moves downhill.

**The two laws compared**

Let x = Δμ/kT and g = γ√s/kT. Then ρ = √s g/x, v = Kx and B = πg²/x, so on a large facet

R_2D/R_sp = (2πb/0.331)(Jρ³/v)^(1/3),

Jρ³/v = g³x^(−7/2) exp(−πg²/x).

As x goes to zero the exponential defeats the negative power, and the ratio vanishes. The kinetic coefficient K has cancelled: faster attachment speeds up both mechanisms equally.

At fixed temperature, the logarithmic slopes d ln R/d ln Δμ show how differently the rates respond. The spiral has slope 2. Since J has slope 1/2 + B, the large-facet nucleation law has

(1/3)(1/2 + B) + 2/3 = 5/6 + B/3,

and the single-nucleus law has 1/2 + B.

The large-facet rates are equal when v/λ = b(Jv²)^(1/3), that is, when

Jλ³/v = b⁻³ = 0.34.

Here λ/v is the time between successive turns. In that time a patch of terrace of area λ² receives Jλ³/v nuclei. The mechanisms change over when islands begin to appear on the spiral's own terraces before the next turn sweeps past.

Near that point both act together. To see which rate prevails, I added to the island simulation a fixed point that emitted a new circular step at regular intervals, as a spiral does when seen from far away. With the source at twice the nucleation rate, the total was 1.03 times the source rate. With the source at half the nucleation rate, the total was 1.04 times the nucleation rate. The faster mechanism therefore nearly sets the pace of the whole surface. These runs do not separate a true extra contribution of the slower one from sampling noise and the finite box.

**A germanium facet growing from its melt**

A Ge(111) facet growing on a germanium seed from the melt suits the model, because atoms can join steps directly from the liquid. I take rough typical values: lattice constant a = 0.57 nm, melting point T_m = 1200 K, heat of fusion L = 0.38 eV per atom, γ = 0.10 eV/nm, and a step speed of 0.10 m/s per kelvin of undercooling. The facet measures 1 mm by 1 mm. The step energy and step speed are the least certain inputs.

A (111) double layer has height h = a/√3 = 0.329 nm and s = √3a²/8 = 0.0703 nm². If the difference in heat capacity is ignored, an undercooling ΔT at the interface gives

Δμ = LΔT/T_m = 0.317 meV per kelvin.

With kT held at its melting-point value, 0.1034 eV, x = 0.00306 per kelvin, g = 0.10 × √0.0703/0.1034 = 0.256 and K = 0.10/0.00306 = 32.7 m/s.

At 1 K the critical radius is 0.0703 × 0.10/0.000317 = 22.2 nm, and the spiral spacing is 19.0 times this, 422 nm. Steps moving at 0.10 m/s cross it in 4.2 µs, so

R_sp = 0.329 nm/4.22 µs = 78 µm/s.

For nucleation, B = π × 0.2565²/0.00306 = 67.5, and J is about 0.5 per square metre per second. The length (v/J)^(1/3) is about 600 mm, far larger than the facet, so the single-nucleus law applies. The mean wait for one nucleus is 1/(JA), about 24 days for these inputs. This figure is extremely sensitive: a step energy 10% higher raises B by 14 and lengthens the wait about a million times. Throughout any such wait the spiral, if supplied with melt and cooled, would add a layer every few microseconds.

The rates at several undercoolings, in µm/s, are:

0.5 K: spiral 20, nucleation 5 × 10⁻⁴⁰
1 K: spiral 78, nucleation 2 × 10⁻¹⁰
2 K: spiral 312, nucleation 11
3 K: spiral 702, nucleation 644
4 K: spiral 1250, nucleation 5300
5 K: spiral 1950, nucleation 20 000

The first two nucleation values use the single-nucleus law, the others the large-facet law. The first merely says that nothing nucleates. The last is only an order of magnitude: at 5 K the critical radius, 4.4 nm, is more than a third of the length (v/J)^(1/3), about 12 nm, so islands can no longer be treated as starting from zero radius at full speed.

The curves cross at 3.0 K, where Δμ = 0.96 meV, both rates are 0.72 mm/s and λ has shrunk to 139 nm. The barrier there is still 22 kT. Nucleation does not wait for its barrier to vanish; it needs enough nuclei to compete with a spiral spacing of 139 nm. The slopes at the crossing are 2.0 and 8.2, which is why one kelvin on either side changes the winner so clearly.

**How firm is the crossover?**

Its largest uncertainty here comes from the nucleus. For a polygon of perimeter P and area P²/(4p), the free energy is γP − P²Δμ/(4ps). Its maximum lies at P = 2psγ/Δμ and equals psγ²/Δμ. A circle has p = π, a triangle p = 3√3. With the same γ and all prefactors held fixed, triangular nuclei move the crossover from 3.0 to 5.6 K. Multiplying the prefactor of J by 1000 lowers it to 2.2 K; dividing by 1000 raises it to 5.0 K. A step energy 10% higher gives 3.8 K.

Three other omissions, taken at a given interface undercooling, matter less. For a screw dislocation with a Burgers vector of length h along the facet normal, the elastic energy per atom is μh²(sh)/(8π²r²), where μ is the shear modulus. With a rough μ = 40 GPa this is 5% of Δμ at r = ρ and 1 K. Subtracting it from the driving force, with the divergence at the core smoothed so that the net drive vanishes there, and repeating the bisection lowers the spiral rate by 6% at 1 K. The effect grows with undercooling and reaches about 13% at 3 K. In germanium the shortest Burgers vector that gives a step of height h is inclined to the facet normal and has length a/√2 = 0.403 nm. Its square is 1.5 times h², so the strain energy is roughly half as large again and the true reductions are somewhat larger. A moving step also releases heat vL/s per length. Treated as a steady line source in a medium of conductivity 20 W/(m K), it warms itself by roughly [vL/(2πs × 20 W/(m K))] ln(λ/h), a few millikelvin at 1 K. Linearising the exponential in the speed of a straight step costs about x/2, or 0.5%, at the crossover.

In practice, germanium does form {111} facets in melt growth, and pulling rates are roughly of order 10 µm/s. The spiral rates at 1 K and above are therefore well beyond usual pulling conditions. At 11 µm/s the model asks for 2 K of undercooling without a dislocation, but √(10.8/78) = 0.37 K with one. The figure of 2 K assumes a round nucleus; a triangular one with the same γ has a higher barrier and would need more. The undercooling meant here is that of the interface itself; the average latent heat must also be carried away, so a thermometer elsewhere in the melt reads something different. At the crossover rate of 0.72 mm/s this heat alone would need a temperature gradient of about 95 K per millimetre in a medium of conductivity 20 W/(m K). A facet 1 mm wide could hardly be kept at a uniform 3 K in steady growth, so the crossover describes the kinetics of the interface, not a usual operating point.

**Where the argument fails**

Without a dislocation or another supply of steps, nucleation is the remaining route, however slow. If γ vanishes at roughening, so do the barrier and the distinction between the mechanisms.

Two dislocations of opposite sign can also fail as a source. A step joining them at distance d bows out, and the greatest curvature it must pass is that of a semicircle, 2/d. It can do so if 2/d < 1/ρ, or d > 2ρ. At 1 K this requires d > 44 nm. Since ρ grows as Δμ falls, any such pair eventually stops. The low-drive limit above therefore refers to an isolated dislocation on a facet much wider than ρ.

A miscut surface brings steps of its own. If they are a distance w apart and continually replaced, they give a rate hv/w and beat the spiral when w < λ. At 1 K that is a tilt above 0.329/422 = 7.8 × 10⁻⁴ rad, or 0.045°.

Growth from a vapour or beam can break the local step law. If adatoms travel farther than λ before they evaporate, neighbouring steps compete for them and each moves more slowly than an isolated one. The spiral then gains less than Δμ² from its closer winding. If every arriving atom is incorporated, the mean growth rate is fixed by the flux, and the two mechanisms differ in the adatom supersaturation they need to keep up with it. The nucleation barrier remains, but the numerical crossover found here no longer applies.
